# Local and total density of states of a nearest-neighbour graphene vacancy: verification in Python

```python
# Result under test: a vacancy in nearest-neighbour graphene (T = -1/G0).
#   Added LOCAL density of states on a neighbour of the vacancy, E -> 0:
#       pi / (3 sqrt(3) |E| (L^2 + pi^2)),   L = ln(9 t^2 / E^2)
#   Added TOTAL density: delta(E) - 2 / (|E| (L^2 + pi^2)).
# Symbols: t hopping (H = -t sum over bonds), E energy from the Dirac point,
#   G0 site Green function of the perfect lattice, U site energy of the defect,
#   tp second-neighbour hopping (H = -tp sum over second neighbours).
# All densities are per spin. Internally energies are in units of t.
import numpy as np
from scipy import constants
from scipy.optimize import brentq

pi, r3 = np.pi, np.sqrt(3.0)


def green_mesh(z, n):
    """Site Green function from its definition: a sum over the zone."""
    k = 2 * pi * (np.arange(n) + 0.5) / n
    p = np.exp(1j * k)
    f2 = np.abs(1 + p[:, None] + p[None, :]) ** 2
    return np.mean(z / (z * z - f2))


def green_complex(z, n=4000):
    """Site Green function off the real axis from the one-angle integral."""
    b = 2 * np.abs(np.cos(pi * (np.arange(n) + 0.5) / n))
    s = -z * z
    root = np.sqrt((b - 1) ** 2 + s + 0j) * np.sqrt((b + 1) ** 2 + s + 0j)
    return -z * np.mean(1 / root)


NODES = {n: np.polynomial.legendre.leggauss(n) for n in (60, 120)}


def green_real(energy, n=120):
    """Retarded site Green function on the real axis, 0 < |E| < 0.5 t."""
    e = abs(energy)
    x, w = NODES[n]

    def integrate(func, lo, hi):
        return 0.5 * (hi - lo) * np.sum(
            w * func(0.5 * (hi - lo) * x + 0.5 * (hi + lo)))

    def smooth(b):
        return 1 / np.sqrt((4 - b * b) * ((b + 1) ** 2 - e * e))

    def outer(u):
        b = 2 * np.cos(u)
        return 1 / np.sqrt(((b + 1) ** 2 - e * e) * ((b - 1) ** 2 - e * e))

    im = integrate(lambda q: smooth(1 + e * np.sin(q)), -pi / 2, pi / 2)
    re = integrate(lambda q: smooth(1 - e * np.cosh(q)), 0, np.arccosh(1 / e))
    re += integrate(lambda q: smooth(1 + e * np.cosh(q)),
                    0, np.arccosh(0.5 / e))
    re += integrate(outer, 0, np.arccos(0.75))
    g = -e * (2 / pi) * (re + 1j * im)
    return g if energy > 0 else -np.conj(g)


def neighbour_green(z, g0, inverse_u=0.0):
    """Green function on a neighbour of the defect, from the T matrix."""
    g10 = (1 - z * g0) / 3
    return g0 + g10 ** 2 / (inverse_u - g0)


def log_l(e):
    return np.log(9 / e ** 2)


def local_law(e):
    return pi / (3 * r3 * abs(e) * (log_l(e) ** 2 + pi ** 2))


def bare_law(e):
    return pi / (12 * r3 * abs(e) * np.log(3 / abs(e)) ** 2)


def total_law(e):
    return -2 / (abs(e) * (log_l(e) ** 2 + pi ** 2))


def exact_local(e, n=120):
    return -neighbour_green(e, green_real(e, n)).imag / pi


def exact_total(e):
    h = 0.01 * e
    ratio = green_real(e + h) / green_real(e - h)
    return -np.angle(ratio) / (2 * h * pi)


def lattice(size):
    """First- and second-neighbour matrices found from atomic distances."""
    i, j = np.divmod(np.arange(size * size), size)
    x = np.concatenate([i, i + 1 / 3])
    y = np.concatenate([j, j + 1 / 3])
    dx = x[:, None] - x[None, :]
    dy = y[:, None] - y[None, :]
    dx -= size * np.round(dx / size)
    dy -= size * np.round(dy / size)
    d2 = 3 * (dx * dx + dy * dy + dx * dy)
    first = (np.abs(d2 - 1) < 1e-6).astype(float)
    second = (np.abs(d2 - 3) < 1e-6).astype(float)
    return first, second


def mode_ipr(size):
    """Sum of |psi|^4 of the vacancy zero mode, psi = G_j0(E=0)."""
    p = np.exp(-2j * pi * np.arange(size) / size)
    psi = np.fft.ifft2(1 / (1 + p[:, None] + p[None, :]))
    assert abs(np.max(np.abs(psi)) - 1 / 3) < 1e-9
    w = np.abs(psi) ** 2
    return np.sum(w ** 2) / np.sum(w) ** 2


# --- perfect lattice: zone sum against the integral and the real-axis form
z_test = 0.2 + 0.3j
assert abs(green_mesh(z_test, 300) - green_complex(z_test)) < 1e-8
e_mesh, eta = 0.3, 0.01


def mesh_limit(n):
    return (2 * green_mesh(e_mesh + 1j * eta, n)
            - green_mesh(e_mesh + 2j * eta, n))


g_coarse, g_fine = mesh_limit(750), mesh_limit(1500)
g_axis = green_real(e_mesh)
# remaining difference is second order in the broadening eta
assert abs(g_fine - g_axis) < 1e-3
for e in (1e-3, 1e-5):
    g_low = -e * (log_l(e) + 1j * pi) / (r3 * pi)
    assert abs(green_real(e) / g_low - 1) < 1e-5

# --- small cell: large-U limit, and the second-neighbour identity
first, second = lattice(10)
assert np.all(first.sum(0) == 3) and np.all(second.sum(0) == 6)
h0 = -first
near = np.flatnonzero(first[0])
errors = []
hv = h0[1:, 1:]
gv = np.linalg.inv(z_test * np.eye(len(hv)) - hv)
for u in (1e3, 1e5):
    hu = h0.copy()
    hu[0, 0] = u
    gu = np.linalg.inv(z_test * np.eye(len(hu)) - hu)
    errors.append(np.max(np.abs(gu[1:, 1:] - gv)))
assert errors[1] < 1e-4 and errors[1] < 0.02 * errors[0]
tp_cell = 0.04
sym = np.zeros(len(hv))
sym[near - 1] = 1 / r3
full = hv - tp_cell * second[1:, 1:]
rebuilt = (hv - tp_cell * hv @ hv + 3 * tp_cell * np.eye(len(hv))
           - 3 * tp_cell * np.outer(sym, sym))
assert np.allclose(full, rebuilt, atol=1e-12)

# --- large cell: trace, neighbour site and zero mode by diagonalization
size = 29
first, _ = lattice(size)
near = np.flatnonzero(first[0])
ev0 = np.linalg.eigvalsh(-first)
ev, vec = np.linalg.eigh(-first[1:, 1:])
zero = np.flatnonzero(np.abs(ev) < 1e-9)
assert np.min(np.abs(ev0)) > 1e-3 and len(zero) == 1
psi0 = vec[:, zero[0]]
weight_a = np.sum(psi0[:size * size - 1] ** 2)
assert weight_a < 1e-12
assert abs(np.sum(psi0 ** 4) - mode_ipr(size)) < 1e-9
for z in (0.3j, z_test):
    h = 1e-4
    g0 = green_complex(z)
    dlog = (green_complex(z + h) - green_complex(z - h)) / (2 * h * g0)
    trace = np.sum(1 / (z - ev)) - np.sum(1 / (z - ev0))
    g11 = np.sum(vec[near[0] - 1] ** 2 / (z - ev))
    # periodic images of the vacancy leave a small finite-cell error
    assert abs(trace - dlog) < 1e-2
    assert abs(g11 - neighbour_green(z, g0)) < 2e-3
    if z == 0.3j:
        w_cell, w_inf = (z * trace).real, (z * dlog).real
assert w_cell < 0.9    # a delta function alone would give 1

# --- asymptotic laws on the real axis
for e, tol in ((1e-2, 1e-2), (1e-4, 1e-5), (1e-6, 1e-6)):
    assert abs(exact_local(e) / local_law(e) - 1) < tol
bare_err = [abs(bare_law(e) / exact_local(e) - 1) for e in (1e-3, 1e-6, 1e-12)]
assert bare_err[0] > bare_err[1] > bare_err[2] and bare_err[2] < 0.005
for e in (1e-3, -1e-3, 1e-5):
    assert abs(exact_total(e) / total_law(e) - 1) < 1e-3
lo, hi = 1e-6, 0.03
x, w = NODES[60]
le = 0.5 * np.log(hi / lo) * x + 0.5 * np.log(hi * lo)
found = np.log(hi / lo) * np.sum(
    w * np.array([np.exp(q) * exact_local(np.exp(q)) for q in le]))
expect = (np.arctan(pi / log_l(hi)) - np.arctan(pi / log_l(lo))) / (3 * r3)
assert abs(found / expect - 1) < 0.01

# --- worked example (t and bond length roughly as in graphene)
# tp = +0.1 eV is illustrative: local-density levels of graphene give tp near
# -0.2 eV in this sign convention, which puts the peak above the Dirac point.
t, bond = 2.7, 0.142            # eV, nm
tp, u_fin, u_hub = 0.1, 100.0, 4.0   # eV
temp, cells = 300.0, 80         # K, lattice constants between vacancies
kt = constants.k * temp / constants.e
spacing = cells * r3 * bond
density = 1 / (0.5 * r3 * (spacing * 1e-7) ** 2)
hv_fermi = 1.5 * t * bond

grid = np.geomspace(0.005, 0.3, 500) / t
g_neg = np.array([green_real(-e) for e in grid])


def peak_with_u(u):
    g = neighbour_green(-grid, g_neg, t / u)
    return -t * grid[np.argmax(-g.imag)]


g_sym = (-grid - 1 / g_neg) / 3
g_sym_tp = g_sym / (1 + 3 * (tp / t) * g_sym)
peak_tp = -t * grid[np.argmax(-g_sym_tp.imag)]
u_eff = t * t / tp
peak_eff, peak_u = peak_with_u(u_eff), peak_with_u(u_fin)
assert abs(peak_eff / peak_tp - 1) < 0.10
root_tp = -t * brentq(lambda e: green_real(-e).real - tp / t, 1e-4, 0.2)
assert abs(root_tp / peak_tp - 1) < 0.20
ipr, ipr_big = mode_ipr(cells), mode_ipr(2 * cells)

print(f"hopping t = {t:.2f} eV, cutoff 3t = {3*t:.2f} eV")
print(f"bond length = {bond:.3f} nm, hbar*v = {hv_fermi:.3f} eV nm")
print("Neighbour site, density of states per eV per spin:")
for e_ev in (0.3, 0.1, 0.01, 0.001):
    e = e_ev / t
    print(f" E = {e_ev:.3f} eV: L = {log_l(e):.3f}, "
          f"perfect lattice {-green_real(e).imag/pi/t:.3e} /eV")
    print(f"   with vacancy {exact_local(e)/t:.4f}, "
          f"law {local_law(e)/t:.4f}, bare ln^2 law {bare_law(e)/t:.4f} /eV")
print("Bare ln^2 law, relative error:")
for e, err in zip((1e-3, 1e-6, 1e-12), bare_err):
    print(f" |E|/t = {e:.0e}: {100*err:.2f} percent")
e = 0.1 / t
print(f"Total added continuum at 0.1 eV: exact {exact_total(e)/t:.4f} /eV, "
      f"law {total_law(e)/t:.4f} /eV")
print(f"Net states within +-0.1 eV (law) = "
      f"{1-2/pi*np.arctan(pi/log_l(e)):.4f} per spin")
print(f"Neighbour peak weight within +-0.1 eV (law) = "
      f"{np.arctan(pi/log_l(e))/(3*r3):.4f} per spin")
print(f"Integrated neighbour weight, 1e-6 t to 0.03 t, both signs: "
      f"quadrature {found:.5f}, law {expect:.5f}")
print(f"Supercell: {2*size*size-1} sites, zero modes = {len(zero)}, "
      f"weight on vacancy sublattice = {weight_a:.1e}")
print(f"z*(added trace) at z = 0.3i t: cell {w_cell:.4f}, "
      f"infinite lattice {w_inf:.4f} (delta alone: 1)")
print("Convergence:")
print(f" zone mesh 750 to 1500, shift of t*G0 at 0.3 t = "
      f"{abs(g_fine-g_coarse):.1e}")
print(f" mesh 1500 minus real-axis t*G0 = {abs(g_fine-g_axis):.1e}")
q_shift = abs(exact_local(0.01/t, 60) - exact_local(0.01/t)) / t
print(f" quadrature 60 to 120 nodes, neighbour density at 0.01 eV: "
      f"{q_shift:.1e} /eV")
print("Neglected effects:")
print(f" second-neighbour hopping {tp:.2f} eV: peak at {peak_tp:.4f} eV, "
      f"root of Re G0 = tp/t^2 at {root_tp:.4f} eV")
print(f" equivalent site energy t^2/tp = {u_eff:.1f} eV: "
      f"peak at {peak_eff:.4f} eV")
print(f" finite site energy {u_fin:.0f} eV: peak at {peak_u:.4f} eV")
print(f" temperature {temp:.0f} K: kT = {kt:.4f} eV, 3.5 kT = {3.5*kt:.4f} eV")
print(f" vacancy spacing {spacing:.1f} nm ({density:.2e} cm^-2): "
      f"hbar*v/spacing = {hv_fermi/spacing:.4f} eV")
print(f" zero-mode sum |psi|^4: {ipr:.5f} ({cells} cells), "
      f"{ipr_big:.5f} ({2*cells} cells)")
print(f" spin splitting at zero supercell momentum for {u_hub:.1f} eV repulsion = {u_hub*ipr:.4f} eV, "
      f"shift on doubling cell = {u_hub*(ipr_big-ipr):.4f} eV")
print("success")
```

Printed output:

```
hopping t = 2.70 eV, cutoff 3t = 8.10 eV
bond length = 0.142 nm, hbar*v = 0.575 eV nm
Neighbour site, density of states per eV per spin:
 E = 0.300 eV: L = 6.592, perfect lattice 7.594e-03 /eV
   with vacancy 0.0453, law 0.0378, bare ln^2 law 0.0464 /eV
 E = 0.100 eV: L = 8.789, perfect lattice 2.522e-03 /eV
   with vacancy 0.0719, law 0.0694, bare ln^2 law 0.0783 /eV
 E = 0.010 eV: L = 13.394, perfect lattice 2.521e-04 /eV
   with vacancy 0.3197, law 0.3194, bare ln^2 law 0.3370 /eV
 E = 0.001 eV: L = 17.999, perfect lattice 2.521e-05 /eV
   with vacancy 1.8111, law 1.8110, bare ln^2 law 1.8662 /eV
Bare ln^2 law, relative error:
 |E|/t = 1e-03: 3.84 percent
 |E|/t = 1e-06: 1.11 percent
 |E|/t = 1e-12: 0.30 percent
Total added continuum at 0.1 eV: exact -0.2298 /eV, law -0.2296 /eV
Net states within +-0.1 eV (law) = 0.7815 per spin
Neighbour peak weight within +-0.1 eV (law) = 0.0661 per spin
Integrated neighbour weight, 1e-6 t to 0.03 t, both signs: quadrature 0.04323, law 0.04307
Supercell: 1681 sites, zero modes = 1, weight on vacancy sublattice = 3.4e-30
z*(added trace) at z = 0.3i t: cell 0.5293, infinite lattice 0.5293 (delta alone: 1)
Convergence:
 zone mesh 750 to 1500, shift of t*G0 at 0.3 t = 6.5e-06
 mesh 1500 minus real-axis t*G0 = 1.1e-04
 quadrature 60 to 120 nodes, neighbour density at 0.01 eV: 8.2e-17 /eV
Neglected effects:
 second-neighbour hopping 0.10 eV: peak at -0.0506 eV, root of Re G0 = tp/t^2 at -0.0544 eV
 equivalent site energy t^2/tp = 72.9 eV: peak at -0.0506 eV
 finite site energy 100 eV: peak at -0.0347 eV
 temperature 300 K: kT = 0.0259 eV, 3.5 kT = 0.0905 eV
 vacancy spacing 19.7 nm (2.98e+11 cm^-2): hbar*v/spacing = 0.0292 eV
 zero-mode sum |psi|^4: 0.01805 (80 cells), 0.01400 (160 cells)
 spin splitting at zero supercell momentum for 4.0 eV repulsion = 0.0722 eV, shift on doubling cell = -0.0162 eV
success
```
